# Why Global Minima Give Quasi-Localised Modes an ω⁴ Density: verification in Python

```python
"""
Result under test: a random quartic potential
    V(x) = c1 x + c2 x^2/2 + c3 x^3/6 + h x^4/24,   h > 0,
held in its GLOBAL minimum x0, has stiffness k = V''(x0) with density
    p(k) -> B k^(3/2),  B = 2 sqrt(3) < sqrt(h) Int dx0 P(c1,c2,c3) >_h
on the curve c1=-h x0^3/6, c2=h x0^2/2, c3=-h x0.  With k = m omega^2 the
density of states per potential is proportional to omega^4.
g = V'''(x0).  Units: eV, angstrom (A), THz; mass m in kg where needed.
P is the joint density of c1,c2,c3; h is uniform and independent of them.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc

rng = np.random.default_rng(12345)

# ---------- model parameters (chosen) ----------
S1, S2, S3 = 5.0, 10.0, 20.0          # spreads of c1, c2, c3
H_LO, H_HI = 80.0, 120.0              # range of h
H_MEAN = 0.5 * (H_LO + H_HI)
MASS_U = 1000.0
MASS = MASS_U * sc.atomic_mass
RHO, V_L, V_T = 2200.0, 5900.0, 3800.0   # rough vitreous silica, SI
COUPLING = 3.0                        # eV/A per unit gradient du_y/dx, rough
WAIT = 100.0                          # s, waiting time for hopping
EV = sc.e
KAPPA = MASS * (2 * np.pi * 1e12) ** 2 / (EV * 1e20)   # k at 1 THz, eV/A^2
KB = sc.k / EV
PLANCK = sc.h * 1e12 / EV             # eV per THz
HB2M = sc.hbar ** 2 / MASS / EV * 1e20  # hbar^2/m, eV A^2


def stiffness(nu):
    return KAPPA * nu ** 2


# ---------- symbolic Jacobian ----------
x0, k_, g_, h_, x_ = sp.symbols("x0 k g h x", real=True)
U_shift = (k_ * (x_ - x0) ** 2 / 2 + g_ * (x_ - x0) ** 3 / 6
           + h_ * (x_ - x0) ** 4 / 24)
coeffs = sp.Matrix([sp.diff(U_shift, x_, n).subs(x_, 0) for n in (1, 2, 3)])
jac = sp.simplify(coeffs.jacobian([x0, k_, g_]).det())
assert sp.simplify(jac ** 2 - k_ ** 2) == 0

# ---------- inequalities for global minimum and for a second minimum ------
for _ in range(1500):
    k, h = rng.uniform(0.1, 5), rng.uniform(H_LO, H_HI)
    g = rng.uniform(0, 1.5) * np.sqrt(3 * k * h)
    roots = np.roots([h / 6, g / 2, k, 0.0])
    real = roots[np.abs(roots.imag) < 1e-9].real
    energy = k * real**2 / 2 + g * real**3 / 6 + h * real**4 / 24
    if abs(g * g / (3 * k * h) - 1) > 1e-4:
        assert (energy.min() > -1e-12) == (g * g < 3 * k * h)
    if abs(g * g / (8 * k * h / 3) - 1) > 1e-4:
        assert (len(real) == 3) == (g * g > 8 * k * h / 3)


# ---------- minima of many random potentials ----------
def minima(c1, c2, c3, h):
    """Stiffness of the global minimum and of the other one (inf if none)."""
    b = c2 - c3**2 / (2 * h)
    a = c1 - c2 * c3 / h + c3**3 / (3 * h**2)
    p, q = 6 * b / h, np.abs(6 * a / h)
    t = np.sqrt(np.maximum(-p, 0)) + np.cbrt(q)
    for _ in range(25):               # Newton descent from above the root
        t = (2 * t**3 + q) / (3 * t**2 + p)
    disc = -3 * t**2 - 4 * p
    other = -(t + np.sqrt(np.maximum(disc, 0))) / 2
    k_other = np.where(disc > 0, b + h * other**2 / 2, np.inf)
    return b + h * t**2 / 2, k_other


def draw_h(n):
    return rng.uniform(H_LO, H_HI, n)


n_check = 400
cc = [rng.normal(0, s, n_check) for s in (S1, S2, S3)] + [draw_h(n_check)]
k_fast = minima(*cc)[0]
for i in range(n_check):
    c1, c2, c3, h = (c[i] for c in cc)
    r = np.roots([h / 6, c3 / 2, c2, c1])
    r = r[np.abs(r.imag) < 1e-8].real
    v = c1 * r + c2 * r**2 / 2 + c3 * r**3 / 6 + h * r**4 / 24
    best = r[np.argmin(v)]
    k_slow = c2 + c3 * best + h * best**2 / 2
    assert abs(k_slow - k_fast[i]) < 1e-5 * (1 + k_slow)


# ---------- quadrature of the derived density ----------
def gauss_joint(c1, c2, c3):
    norm = (2 * np.pi) ** 1.5 * S1 * S2 * S3
    return np.exp(-0.5 * ((c1/S1)**2 + (c2/S2)**2 + (c3/S3)**2)) / norm


LOG_MEAN, LOG_SCALE = (1.0, 5.0, 5.0), (3.0, 6.0, 12.0)


def logistic_joint(c1, c2, c3):
    out = 1.0
    for c, mu, s in zip((c1, c2, c3), LOG_MEAN, LOG_SCALE):
        e = np.exp(-np.abs(c - mu) / s)
        out = out * e / (s * (1 + e) ** 2)
    return out


X = np.linspace(-5.5, 5.5, 881)
DX = X[1] - X[0]
gh, wh = np.polynomial.legendre.leggauss(6)
H_NODES, H_WEIGHTS = H_MEAN + 0.5 * (H_HI - H_LO) * gh, wh / 2


def density(k, joint=gauss_joint, g_limit=None, n_g=64):
    """Density of k; g_limit=None imposes the global-minimum bound."""
    gg, wg = np.polynomial.legendre.leggauss(n_g)
    total = 0.0
    for h, w in zip(H_NODES, H_WEIGHTS):
        lim = np.sqrt(3 * k * h) if g_limit is None else g_limit
        g = lim * gg[:, None]
        c3 = g - h * X
        c2 = k - g * X + h * X**2 / 2
        c1 = -k * X + g * X**2 / 2 - h * X**3 / 6
        total += w * lim * (wg @ joint(c1, c2, c3)).sum() * DX
    return k * total


def cumulative(k_top, n=14, **kw):
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = (t + 1) / 2, w / 2
    return sum(wi * 2 * k_top * ti * density(k_top * ti**2, **kw)
               for ti, wi in zip(t, w))


def prefactor(joint):
    return 2 * np.sqrt(3) * sum(
        w * np.sqrt(h) * joint(-h*X**3/6, h*X**2/2, -h*X).sum() * DX
        for h, w in zip(H_NODES, H_WEIGHTS))


B = prefactor(gauss_joint)
norm_total = cumulative(250.0, n=80)
assert abs(norm_total - 1) < 3e-3
assert abs(density(0.02) / (B * 0.02**1.5) - 1) < 0.01


def exponent(nu, **kw):
    """Local power of the density of states in frequency."""
    f = 1.02
    up = density(stiffness(nu * f), **kw) * nu * f
    dn = density(stiffness(nu / f), **kw) * nu / f
    return np.log(up / dn) / (2 * np.log(f))


exp_global = exponent(0.1)
exp_all = exponent(0.1, g_limit=250.0, n_g=120)
assert abs(exp_global - 4) < 0.02 and abs(exp_all - 3) < 0.02

# ---------- Monte Carlo against quadrature ----------
n_mc, edges = 6_000_000, stiffness(np.array([0.3, 0.5, 0.7, 1.0, 1.5, 2.0]))
counts, count_all, K_ALL = np.zeros(len(edges)), 0, stiffness(0.5)
for _ in range(12):
    n = n_mc // 12
    kg, ko = minima(rng.normal(0, S1, n), rng.normal(0, S2, n),
                    rng.normal(0, S3, n), draw_h(n))
    counts += [(kg < e).sum() for e in edges]
    count_all += (kg < K_ALL).sum() + (ko < K_ALL).sum()
cum = np.array([cumulative(e) for e in edges])


def agrees(count, expected, extra=0.0):
    return abs(count - expected) < 4.5 * np.sqrt(expected) + extra * expected


for got, want in zip(np.diff(counts, prepend=0), np.diff(cum, prepend=0)):
    assert agrees(got, n_mc * want, 0.002)
cum_all = cumulative(K_ALL, g_limit=250.0, n_g=120)
assert agrees(count_all, n_mc * cum_all, 0.002)

# another ensemble: shifted logistic coefficients
n_log = 2_000_000
cl = [rng.logistic(m, s, n_log) for m, s in zip(LOG_MEAN, LOG_SCALE)]
n_soft = (minima(*cl, draw_h(n_log))[0] < 2.0).sum()
assert agrees(n_soft, n_log * cumulative(2.0, joint=logistic_joint), 0.005)
assert abs(exponent(0.1, joint=logistic_joint) - 4) < 0.05

# coordinate shifted so that c3 = 0, regular density of the other two
n_two = 2_000_000
k_two = minima(rng.normal(0, S1, n_two), rng.normal(0, S2, n_two),
               np.zeros(n_two), draw_h(n_two))[0]
mean_inv_root = 2 * (np.sqrt(H_HI) - np.sqrt(H_LO)) / (H_HI - H_LO)
B_two = 2 * np.sqrt(3) * mean_inv_root / (2 * np.pi * S1 * S2)
# extra 4 %: finite-k correction to the limiting law at k < 2
assert agrees((k_two < 2).sum(), n_two * B_two * 0.4 * 2**2.5, 0.04)

# symmetric potentials: constant p(0), hence a density linear in frequency
n_sym = 400_000
zero = np.zeros(n_sym)
k_sym = minima(zero, rng.normal(0, S2, n_sym), zero, draw_h(n_sym))[0]
p_sym = 1.5 / (np.sqrt(2 * np.pi) * S2)
assert agrees((k_sym < 1).sum(), n_sym * p_sym, 0.005)

# no Jacobian: smooth density of k and g, kept only if U(y) >= 0 everywhere
n_nj = 100_000
k_nj, g_nj, h_nj = rng.uniform(0, 0.1, n_nj), rng.normal(0, S3, n_nj), draw_h(n_nj)
keep = np.ones(n_nj, bool)
for y in np.linspace(-0.5, 0.5, 201):
    keep &= k_nj / 2 + g_nj * y / 6 + h_nj * y**2 / 24 >= 0
kept = k_nj[keep]
ratio_nj = (kept < 0.025).sum() / len(kept)
exp_nj = 2 * np.log(1 / ratio_nj) / np.log(4) - 1
assert abs(exp_nj - 2) < 0.2          # counting noise of about 0.03


# ---------- quantum levels of the allowed wells ----------
def gap_ratio(nu, g_frac, per_length=4):
    """(E1-E0)/(h nu) for g = g_frac*sqrt(3 k h), sinc grid."""
    k, quantum = stiffness(nu), PLANCK * nu
    length = np.sqrt(HB2M / quantum)
    step = length / per_length
    d = np.sqrt(12 * k / H_MEAN)
    y = np.arange(-d - 7 * length, 7 * length, step)
    diff = np.subtract.outer(np.arange(len(y)), np.arange(len(y)))
    safe = np.where(diff == 0, 1, diff)
    kin = np.where(diff == 0, np.pi**2 / 3, 2 * (1 - 2*(diff % 2)) / safe**2)
    g = g_frac * np.sqrt(3 * k * H_MEAN)
    pot = k * y**2 / 2 + g * y**3 / 6 + H_MEAN * y**4 / 24
    e = np.linalg.eigvalsh(kin * HB2M / (2 * step**2) + np.diag(pot))
    return (e[1] - e[0]) / quantum


def mean_gap(nu, per_length=4):
    # Forty values of g step over nearly level double wells, so this mean is
    # too high by about 0.001 at 1 THz and 0.002 at 0.5 THz.
    return np.mean([gap_ratio(nu, (i + 0.5) / 40, per_length)
                    for i in range(40)])


def quartic_shift(nu):                # first-order relative shift at g = 0
    return H_MEAN * PLANCK * nu / (8 * stiffness(nu) ** 2)


assert abs((gap_ratio(1.0, 0) - 1) / quartic_shift(1.0) - 1) < 0.05
nu_quantum = (H_MEAN * PLANCK / (0.8 * KAPPA**2)) ** (1 / 3)
assert abs(quartic_shift(nu_quantum) - 0.1) < 1e-9
q_freqs = (0.2, 0.3, 0.5, 1.0)
q_gap0 = [gap_ratio(f, 0) for f in q_freqs]
q_mean = [mean_gap(f) for f in q_freqs]
q_conv = abs(mean_gap(0.5, 6) - q_mean[2])
assert q_conv < 1e-4

# ---------- thermal stiffening ----------
k = stiffness(0.5)
T_test = 0.005 * 2 * k**2 / H_MEAN    # energy; relative effect 0.005
y = np.linspace(-12, 12, 6001) * np.sqrt(T_test / k)
boltz = np.exp(-(k * y**2 / 2 + H_MEAN * y**4 / 24) / T_test)
spread = (y**2 * boltz).sum() / boltz.sum()
assert abs(spread * k / T_test - (1 - 0.005)) < 2e-4


def T_thermal(nu):                    # kelvin, 10 % first-order stiffening at g = 0
    return 0.2 * stiffness(nu) ** 2 / (H_MEAN * KB)


# ---------- barrier out of a non-global soft minimum ----------
def barrier(k, g, h):
    y = (-g / 2 + np.sqrt(g * g / 4 - 2 * k * h / 3)) * 3 / h
    return k * y**2 / 2 + g * y**3 / 6 + h * y**4 / 24


g_scan = np.linspace(1, 6, 200) * np.sqrt(3 * k * H_MEAN)
b_scan = barrier(k, g_scan, H_MEAN)
assert np.all(np.diff(b_scan) < 0)
assert abs(b_scan[0] / (3 * k**2 / (8 * H_MEAN)) - 1) < 1e-9


def barrier_max(nu):
    return 3 * stiffness(nu) ** 2 / (8 * H_MEAN)


def T_freeze(nu):                     # kelvin, classical hopping, no tunnelling
    return barrier_max(nu) / (KB * np.log(nu * 1e12 * WAIT))


# ---------- leakage into sound, checked by a sum over wave vectors --------
# The coupling is to du_y/dx, which includes rigid rotation; coupling to the
# symmetric strain instead gives a rate about 2.5 times smaller.
ax = np.arange(-32, 33)
qx, qy, qz = np.meshgrid(ax, ax, ax, indexing="ij")
q2 = (qx**2 + qy**2 + qz**2).astype(float)
q2[32, 32, 32] = 1e12                 # removes the uniform translation
q, w0 = np.sqrt(q2), 25.0
delta = np.exp(-0.5 * (q - w0) ** 2) / np.sqrt(2 * np.pi)
base = 2 * np.pi * q * delta / (4 * w0 * (2 * np.pi) ** 3)
rate_t = (base * qx**2 / q2 * (1 - qy**2 / q2)).sum()
rate_l = (base * qx**2 / q2 * qy**2 / q2).sum()
assert abs(rate_t / (w0**2 / (15 * np.pi)) - 1) < 0.02
assert abs(rate_l / (w0**2 / (60 * np.pi)) - 1) < 0.02
assert abs(delta.sum() / (4 * np.pi * w0**2) - 1) < 0.02  # mode counting


def leak_over_omega(nu):
    lam, om = COUPLING * EV * 1e10, 2 * np.pi * nu * 1e12
    return lam**2 * om * (4 / V_T**5 + 1 / V_L**5) / (60*np.pi*RHO*MASS)


def debye(nu):                        # modes per nm^3 per THz
    return 4 * np.pi * (nu*1e12)**2 * (1/V_L**3 + 2/V_T**3) * 1e12 * 1e-27


def dos(nu):                          # per potential per THz
    return density(stiffness(nu)) * 2 * KAPPA * nu


A4 = 2 * B * KAPPA ** 2.5
conc = RHO / MASS * 1e-27             # potentials per nm^3
volume = MASS / RHO * 1e30            # A^3 per potential
shear = RHO * V_T**2 / EV * 1e-30     # eV/A^3
J = COUPLING**2 / (4 * np.pi * shear * volume)

# ---------- output ----------
print(f"mass {MASS_U:.0f} u; spreads c1 {S1} eV/A, c2 {S2} eV/A^2, c3 {S3} eV/A^3")
print(f"h uniform {H_LO:.0f} to {H_HI:.0f} eV/A^4, mean {H_MEAN:.0f} eV/A^4")
print(f"rough glass: density {RHO:.0f} kg/m^3, v_l {V_L:.0f}, v_t {V_T:.0f} m/s")
print(f"stiffness at 1 THz: {KAPPA:.3f} eV/A^2; at 0.5 THz: {stiffness(.5):.3f} eV/A^2")
print(f"B = {B:.4e} (eV/A^2)^(-5/2)")
print(f"coefficient of nu^4: {A4:.4f} per potential per THz^5")
print(f"integral of p(k) up to 250 eV/A^2: {norm_total:.5f}")
print(f"exponent at 0.1 THz, global minima: {exp_global:.3f}")
print(f"exponent at 0.1 THz, all minima: {exp_all:.3f}")
print(f"exponent without Jacobian (sampled): {exp_nj:.2f}")
print(f"fraction of soft modes with a second minimum: {1-np.sqrt(8/9):.4f}")
for f in (0.3, 0.5, 1.0, 1.5, 2.0):
    print(f"nu {f} THz: D {dos(f):.3e} /THz, D/(A nu^4) {dos(f)/(A4*f**4):.3f},"
          f" exponent {exponent(f):.2f}")
print(f"Monte Carlo potentials: {n_mc}")
for i, f in ((1, 0.5), (3, 1.0)):
    print(f"fraction below {f} THz: sampled {counts[i]/n_mc:.3e},"
          f" quadrature {cum[i]:.3e}, nu^4 law {A4*f**5/5:.3e}")
print(f"all minima below 0.5 THz per potential: sampled {count_all/n_mc:.3e},"
      f" quadrature {cum_all:.3e}")
for f, a, b in zip(q_freqs, q_gap0, q_mean):
    print(f"quantum gap/(h nu) at {f} THz: g=0 {a:.3f}, coarse forty-point mean over g {b:.3f}")
print(f"spatial grid-refinement shift of forty-point mean gap ratio at 0.5 THz: {q_conv:.1e}")
print(f"10 % first-order quantum shift at {nu_quantum:.3f} THz")
for f in (0.5, 1.0):
    print(f"at {f} THz: 10 % first-order thermal stiffening (no cubic term) at {T_thermal(f):.1f} K")
    print(f"at {f} THz: largest upper-well barrier {barrier_max(f)*1e3:.2f} meV"
          f" = {barrier_max(f)/KB:.0f} K, classical hopping freezes at {T_freeze(f):.1f} K")
    print(f"at {f} THz: Debye {debye(f):.3f}, local modes {conc*dos(f):.4f}"
          f" per nm^3 THz, ratio {conc*dos(f)/debye(f):.3f}")
    print(f"at {f} THz: leakage rate/omega {leak_over_omega(f):.1e},"
          f" neighbour coupling/k {J/stiffness(f):.1e}")
print(f"waiting time {WAIT:.0f} s; displacement-gradient coupling {COUPLING} eV/A (rough)")
print(f"potentials per nm^3: {conc:.3f}; neighbour coupling {J:.4f} eV/A^2")
print("PASS")
```

It prints:

```
mass 1000 u; spreads c1 5.0 eV/A, c2 10.0 eV/A^2, c3 20.0 eV/A^3
h uniform 80 to 120 eV/A^4, mean 100 eV/A^4
rough glass: density 2200 kg/m^3, v_l 5900, v_t 3800 m/s
stiffness at 1 THz: 4.092 eV/A^2; at 0.5 THz: 1.023 eV/A^2
B = 1.0520e-03 (eV/A^2)^(-5/2)
coefficient of nu^4: 0.0713 per potential per THz^5
integral of p(k) up to 250 eV/A^2: 1.00000
exponent at 0.1 THz, global minima: 3.999
exponent at 0.1 THz, all minima: 3.003
exponent without Jacobian (sampled): 2.02
fraction of soft modes with a second minimum: 0.0572
nu 0.3 THz: D 5.749e-04 /THz, D/(A nu^4) 0.996, exponent 3.99
nu 0.5 THz: D 4.399e-03 /THz, D/(A nu^4) 0.988, exponent 3.97
nu 1.0 THz: D 6.580e-02 /THz, D/(A nu^4) 0.924, exponent 3.76
nu 1.5 THz: D 2.684e-01 /THz, D/(A nu^4) 0.744, exponent 3.00
nu 2.0 THz: D 5.171e-01 /THz, D/(A nu^4) 0.454, exponent 1.32
Monte Carlo potentials: 6000000
fraction below 0.5 THz: sampled 4.272e-04, quadrature 4.416e-04, nu^4 law 4.453e-04
fraction below 1.0 THz: sampled 1.353e-02, quadrature 1.355e-02, nu^4 law 1.425e-02
all minima below 0.5 THz per potential: sampled 1.545e-03, quadrature 1.569e-03
quantum gap/(h nu) at 0.2 THz: g=0 1.254, coarse forty-point mean over g 1.087
quantum gap/(h nu) at 0.3 THz: g=0 1.096, coarse forty-point mean over g 0.939
quantum gap/(h nu) at 0.5 THz: g=0 1.024, coarse forty-point mean over g 0.977
quantum gap/(h nu) at 1.0 THz: g=0 1.003, coarse forty-point mean over g 0.998
spatial grid-refinement shift of forty-point mean gap ratio at 0.5 THz: 9.3e-15
10 % first-order quantum shift at 0.314 THz
at 0.5 THz: 10 % first-order thermal stiffening (no cubic term) at 24.3 K
at 0.5 THz: largest upper-well barrier 3.92 meV = 46 K, classical hopping freezes at 1.4 K
at 0.5 THz: Debye 0.130, local modes 0.0058 per nm^3 THz, ratio 0.045
at 0.5 THz: leakage rate/omega 5.5e-04, neighbour coupling/k 4.7e-03
at 1.0 THz: 10 % first-order thermal stiffening (no cubic term) at 388.6 K
at 1.0 THz: largest upper-well barrier 62.78 meV = 729 K, classical hopping freezes at 22.6 K
at 1.0 THz: Debye 0.519, local modes 0.0872 per nm^3 THz, ratio 0.168
at 1.0 THz: leakage rate/omega 1.1e-03, neighbour coupling/k 1.2e-03
waiting time 100 s; displacement-gradient coupling 3.0 eV/A (rough)
potentials per nm^3: 1.325; neighbour coupling 0.0048 eV/A^2
PASS
```
